# Oxide Stack Capacitance from Potentials at Two Opposite Displacement Fields

## Result

An insulating stack lies between two metal slabs, normal to $z$. Let $\phi(z;D)$ be its planar-averaged electrostatic potential in a uniform displacement field $D$ along $+z$, with electrons and ions relaxed. From two calculations at $\pm D$, form

$$
R(z)=-\frac{\varepsilon_0}{2D}\,[\phi(z;+D)-\phi(z;-D)],\qquad r(z)=\frac{dR}{dz}.
$$

Up to an error of order $D^2$, $r(z)$ is the local inverse relative permittivity. If $\bar r$ is its average over a normalised, even window, and $a$ and $b$ lie deep inside the left and right metals, then

$$
\frac1C=\frac{S}{\varepsilon_0},\qquad S=\int_a^b\bar r(z)\,dz .
$$

$C$ is the small-signal capacitance per area about $D=0$. The length $S$ is the thickness of a vacuum gap with the same capacitance.

Three conditions belong to the statement. The response must be smooth, without polarisation switching, trap filling or charge transfer between the metals. The integration must end inside the metals, because the response of the metal surfaces belongs to the capacitance, and because smoothing carries part of the oxide response across the oxide faces. The ions must relax if the static capacitance is wanted.

## Local response and voltage

Take $E=-d\phi/dz$, and let $\rho(z)$ be the planar-averaged charge density of the whole neutral assembly, metals included. Vacuum lies outside it, where $\varepsilon_0E=D$. Integrating Gauss's law from the left vacuum gives

$$
\varepsilon_0E(z;D)=D+\int_{-\infty}^{z}\rho(z';D)\,dz'.
$$

Neutrality makes the field in the right vacuum $D/\varepsilon_0$ as well. The slope of the potential in either vacuum region therefore measures the imposed $D$.

Differentiating $R$ gives

$$
r(z)=\frac{\varepsilon_0}{2D}[E(z;+D)-E(z;-D)] .
$$

In a local linear dielectric the field change between the two runs is $2D/[\varepsilon_0\varepsilon(z)]$, so $r=1/\varepsilon(z)$. On the atomic scale the response is nonlocal: $r(z)$ describes the reaction to a uniform $D$, and is not a material constant attached to a point. It can be negative where the induced charge overscreens the field. One should average $r$, which adds along $z$ as voltage does, and not its reciprocal, which diverges where $r$ crosses zero.

Define $V(D)=\phi(a;D)-\phi(b;D)=\int_a^bE\,dz$. Then

$$
R(b)-R(a)=\int_a^b r\,dz=\varepsilon_0\frac{V(+D)-V(-D)}{2D}.
$$

To identify the capacitor charge, consider the left metal, which is neutral as a whole. Its outer face carries $-D$ per area to screen the outer field, so its inner face carries $+D$. An ordinary capacitor with charge $+D$ on the left plate has the same field between the metal interiors. Hence $dQ=dD$ and $1/C=dV/dD$. A constant built-in voltage does not enter this derivative.

The metals must be electrically isolated from each other. In a ground-state electronic calculation with one common Fermi level, electrons can pass from one metal to the other and cancel the applied field in the oxide. Such a calculation needs separately constrained metal charges, or a method that imposes $D$ inside the oxide. Only the electrostatic potential enters $R$; the exchange-correlation potential does not.

## Error of the field difference

For smooth response, expand

$$
V(D)=V_0+V_1D+V_2D^2+V_3D^3+\cdots .
$$

Subtracting $V(-D)$ removes the even terms:

$$
V(D)-V(-D)=2V_1D+2V_3D^3+\cdots .
$$

Division by $2D$ and multiplication by $\varepsilon_0$ give

$$
S_{\pm}=S_0+\varepsilon_0V_3D^2+\cdots,\qquad S_0=\varepsilon_0V_1 .
$$

If the second run is made at zero field instead,

$$
S_{+0}=\varepsilon_0\frac{V(D)-V_0}{D}
=S_0+\varepsilon_0V_2D+\varepsilon_0V_3D^2+\cdots .
$$

The linear error vanishes if symmetry makes $V_2=0$, but an asymmetric stack has no such symmetry. A single run, $\varepsilon_0V(D)/D$, adds the further error $\varepsilon_0V_0/D$, which grows as the field is reduced.

A smaller field also amplifies numerical error. If each voltage may be wrong by at most $\delta$, the difference may be wrong by $2\delta$, and $S_\pm$ by $\varepsilon_0\delta/D$. With $\beta=\varepsilon_0|V_3|$, the leading error bound is

$$
B(D)=\frac{\varepsilon_0\delta}{D}+\beta D^2.
$$

Setting $B'=-\varepsilon_0\delta/D^2+2\beta D$ to zero gives

$$
D_*=\left(\frac{\varepsilon_0\delta}{2\beta}\right)^{1/3}.
$$

This choice is useful only while the expansion holds and the stack remains insulating at $D_*$.

## Smoothing without differentiation

A box average of width $w_1$ follows directly from the potential difference:

$$
r_1(z)=\frac1{w_1}\int_{z-w_1/2}^{z+w_1/2}r(z')\,dz'
=\frac{R(z+w_1/2)-R(z-w_1/2)}{w_1}.
$$

No numerical derivative is needed. A second average, of width $w_2$, gives $\bar r$. For a ripple of period $\lambda$,

$$
\frac1w\int_{z-w/2}^{z+w/2}\cos\frac{2\pi z'}{\lambda}\,dz'
=\frac{\sin(\pi w/\lambda)}{\pi w/\lambda}\cos\frac{2\pi z}{\lambda}.
$$

The factor vanishes at $w=\lambda$. Two widths equal to the two plane spacings therefore remove both bulk ripples. The price is resolution: $\bar r$ at one point draws on a region of width $w_1+w_2$.

Let $K(s)$ be the combined window, with $\int K\,ds=1$ and $K(-s)=K(s)$. Exchanging the order of integration,

$$
\int_a^b\bar r\,dz=\int K(s)\,[R(b-s)-R(a-s)]\,ds .
$$

If $r$ vanishes throughout the window around each endpoint, $R$ is constant there and the right side is $R(b)-R(a)$. A small constant response $r_b$ near $b$ does no harm either: $R(b-s)=R(b)-r_bs$, and the term in $s$ integrates to zero because $K$ is even. More generally, it is enough that $r$ be even about $b$, since $R(b-s)-R(b)$ is then odd in $s$. The same holds at $a$. If $r$ keeps a ripple inside the metal, $R(b)-R(a)$ depends on where the endpoints fall within its period, and the smoothed integral is the quantity to use. At an oxide face $r$ changes across the window, and this argument fails.

The procedure is then:

1. Relax the system at $+D$ and at $-D$, starting from the same structural state.
2. Confirm that both vacuum slopes correspond to the intended $D$.
3. Form $R$, and apply the two box averages.
4. Integrate $\bar r$ between the metal interiors, and compare with $R(b)-R(a)$.
5. Repeat with a smaller $D$ and with displaced endpoints.

For small-signal capacitance about a bias $D_0$, the same derivation applies with runs at $D_0\pm h$ and division by $2h$.

## A microscopic system with known response

The example uses a classical model, not a first-principles calculation of the oxides. Each oxide plane has an electronic and an ionic sheet of charge $q$ per area, each with a fixed compensating sheet. All are rigid Gaussians of standard deviation $s$. A moving sheet at $z_i+u_i$ has the normalised profile $g_i(z)$ and is held by a spring. Weak quartic terms act on the ionic sheets; cubic terms and a fixed dipole at the internal interface add to the asymmetry of the stack. The metals have electronic sheets without springs. Each sheet stays close to its own plane, so no charge passes between the metals.

With $U$ the spring energy, the relaxed energy per area is

$$
F(D)=\min_u\left[U(u)+\frac{\varepsilon_0}{2}\int E(z;u,D)^2dz\right].
$$

At the minimum, the change of $u$ with $D$ does not contribute to first order. Since $\partial E/\partial D=1/\varepsilon_0$ at fixed $u$,

$$
\frac{dF}{dD}=\varepsilon_0\int E\,\frac{\partial E}{\partial D}\,dz=\int E\,dz .
$$

This is the voltage across the whole cell, so $\varepsilon_0F''(0)$ is the whole-cell value of $S$, outer vacuum included. It can be found from energies alone.

A second route needs no finite field. Moving sheet $i$ by $du_i$ changes the enclosed charge by $-q_ig_i\,du_i$, so $\partial E/\partial u_i=-q_ig_i/\varepsilon_0$. The equilibrium condition is

$$
\frac{\partial U}{\partial u_i}-q_i\int E\,g_i\,dz=0 .
$$

Differentiate it with respect to $D$. With $H$ the matrix of second derivatives of the total energy in $u$,

$$
\sum_jH_{ij}\frac{du_j}{dD}-\frac{q_i}{\varepsilon_0}=0
\quad\Rightarrow\quad
\frac{du_i}{dD}=\frac1{\varepsilon_0}\sum_j(H^{-1})_{ij}q_j .
$$

Inserting this in $S_0=\varepsilon_0\int_a^b(dE/dD)\,dz$ gives

$$
S_0=b-a-\sum_i q_i\frac{du_i}{dD}\int_a^bg_i\,dz .
$$

### Periodic bulk

Let the plane spacing be $d$ and the springs $k_\alpha=q^2/(\varepsilon_0d\chi_\alpha)$, where $\alpha$ labels the electronic and ionic sheets. The overlap of two Gaussians $nd$ apart is a Gaussian of variance $2s^2$ evaluated at $nd$. Poisson summation gives the sum over all planes:

$$
\sum_n\int g_0g_n\,dz=\frac{\theta}{d},\qquad
\theta=\sum_{m=-\infty}^{\infty}e^{-(2\pi ms/d)^2}.
$$

In linear response, force balance reads

$$
k_\alpha u_\alpha+\frac{q^2\theta}{\varepsilon_0d}\sum_\beta u_\beta=\frac{qD}{\varepsilon_0}.
$$

Write $p=(q/d)\sum_\beta u_\beta$ for the mean polarisation. Inserting $k_\alpha$ and multiplying by $\varepsilon_0\chi_\alpha/q$ gives $qu_\alpha/d=\chi_\alpha(D-\theta p)$. Summing over $\alpha$, with $A=\sum_\alpha\chi_\alpha$,

$$
p=A(D-\theta p)\quad\Rightarrow\quad p=\frac{AD}{1+\theta A}.
$$

The mean field is $(D-p)/\varepsilon_0$, so the bulk permittivity $\kappa$ obeys

$$
\frac1\kappa=1-\frac{A}{1+\theta A}.
$$

For broad sheets $\theta\to1$ and $\kappa\to1+A$. For $A\to\infty$, the metal case, $1/\kappa\to1-1/\theta$: rigid sheets screen well but not perfectly.

## Worked example

The stack has 1.00 nm of SiO2-like oxide and 2.50 nm of HfO2-like oxide, with plane spacings 0.20 and 0.25 nm and $s=0.10$ nm. The electronic and ionic susceptibilities are 1.1 and 1.8 in the first oxide, 3.0 and 16.0 in the second. The runs use $D=\pm0.500$ µC/cm². The left oxide face is at $z=0$; the endpoints are $a=-1.60$ nm and $b=5.10$ nm.

The voltages at $+D$, zero and $-D$ are 0.26968, 0.05526 and $-0.15983$ V. Half the difference of the outer two is 0.21476 V. Since $D/\varepsilon_0=0.5647$ V/nm,

$$
S=\frac{0.21476\ \mathrm V}{0.5647\ \mathrm{V/nm}}=0.3803\ \mathrm{nm}.
$$

The integral of the smoothed profile agrees to these digits. Thus

$$
C=\frac{8.854\times10^{-12}\ \mathrm{F/m}}{0.3803\times10^{-9}\ \mathrm m}
=0.02328\ \mathrm{F/m^2}=2.328\ \mathrm{\mu F/cm^2},
$$

and the equivalent SiO2 thickness is $3.9S=1.483$ nm.

### Reading the profile

In the middle of the HfO2-like layer $\bar r=0.05327$. The bulk formula has $A=19$ and $\theta=1.0036$, giving $1/\kappa=0.05325$ and $\kappa=18.78$. The broad-sheet limit would be 20. In the SiO2-like layer the middle value is 0.2544, about 0.8% below its bulk value of 0.2565. In so thin a layer the disturbance from the two faces still reaches into the 0.45 nm smoothing window at the middle, so this value should not be read as a bulk constant.

The unsmoothed response in the HfO2-like middle runs from $-0.027$ to 0.134. To first order in the displacements, the polarisation of identical displaced sheets is $p\,d\sum_ng(z-nd)$. Keeping the first harmonic,

$$
r(z)\simeq1-\frac pD\left[1+2e^{-2\pi^2s^2/d^2}\cos\frac{2\pi z}{d}\right],
$$

with $z$ measured from a plane. Here $p/D=0.947$ and the ripple factor is 0.085, so $r$ varies by $\pm0.0805$ about 0.0532. This reproduces the range: the negative values lie at the planes, where the induced polarisation is densest.

Moving both endpoints inward by 0.20 nm lowers the smoothed $S$ by only 0.00004 nm. Inside the model metals the unsmoothed $r$ does not vanish: by the formula above with $d=0.20$ nm it ripples by $\pm0.014$. The chosen endpoints lie midway between metal planes, where $r$ is nearly even, and this is why the voltage difference agrees with the smoothed integral. Moving both endpoints by 0.05 nm changes $R(b)-R(a)$ by about 0.0009 nm, but the smoothed integral by only 0.00002 nm. Cutting the integral at the oxide faces gives 0.3780 nm, which is 0.61% below the full integral. Without smoothing, the same cut gives 0.3871 nm, which is 1.8% too large, because the omitted response of the metal surfaces is negative on balance. Both errors are small for this stack, but the conservation argument gives no reason for them to be small in another.

### Measured error orders

The zero-field matrix $H$ gives $S_0=0.380245$ nm, against 0.380298 nm from the voltages at $\pm D$. The extra digits serve to resolve the numerical error, not to describe a real oxide. They hold for these endpoints and for 16 planes in each metal; with 20 or 32 planes $S_0$ becomes 0.380254 nm. The difference, 0.000053 nm, is 0.014% of $S_0$. In the same pairwise calculation at $D/4$ and $D/2$, doubling the field multiplies the error by 4.000, as the $D^2$ law requires.

With a zero-field reference the result is 0.379702 nm, an error of $-0.000543$ nm. Subtracting the quadratic part leaves $\varepsilon_0V_2D=-0.000596$ nm. At $D/8$ the ratio of quadratic to linear error is then $x=-0.000053/(8\times0.000596)=-0.011$. Doubling that field should multiply the error by

$$
\frac{2+4x}{1+x}=1.98,
$$

and the calculated factor is 1.977. The run at $+D$ alone gives 0.4776 nm, too large by 25.6% relative to the smoothed result, chiefly because it includes the built-in voltage.

Opposite errors of 1 mV in the two voltages would change $S$ by 0.47%, or 0.0018 nm, far more than the truncation error. The optimum for that $\delta$ is

$$
D_*=0.500\left(\frac{0.00177}{2\times0.000053}\right)^{1/3}
\simeq1.3\ \mathrm{\mu C/cm^2}.
$$

For $\delta=0.1$ mV it falls by $10^{1/3}$, to about 0.6 µC/cm². Both values extrapolate the leading error beyond the fields at which its order was measured.

The whole-cell length from the energies at 0 and $\pm D/4$ is 2.25095 nm, and the outer potentials at $\pm D/4$ give the same value to these digits. This confirms the voltage response without using the profile.

### Layers, interfaces and ions

Adding the bulk contributions gives

$$
S_{\rm bulk}=\frac{1.00}{3.899}+\frac{2.50}{18.78}=0.3896\ \mathrm{nm}.
$$

The full result is lower by 0.0093 nm. This remainder is the joint effect of the three interfaces, and includes about 0.0003 nm from the imperfect screening inside the model metals. A single stack does not divide it among the interfaces. Thickening the HfO2-like layer by 1.00 nm, with all else fixed, raises $S_0$ by 0.05325 nm, which is the bulk value of $1/\kappa$ times the added thickness. Plotted against the thickness of this layer, $S_0$ has the slope $1/\kappa$ once the layer is more than a few planes thick. The intercept of that straight line contains the SiO2-like layer as well as the interfaces; subtracting that layer's bulk term, $1.00/3.899$ nm, leaves the remainder found above.

If the ions are frozen at their zero-field positions, $S=1.080$ nm and $C=0.820$ µF/cm². This is the electronic capacitance, about 35% of the static value.

## The stack without metals

For an oxide slab alone in vacuum, let $A_0$ and $B_0$ be points in the two vacuum regions. Adding and subtracting unity under the integral,

$$
\int_{A_0}^{B_0}r\,dz=(B_0-A_0)-\Pi,\qquad
\Pi=\int_{A_0}^{B_0}(1-r)\,dz .
$$

$\Pi$ does not depend on where the vacuum endpoints lie, since $r=1$ there. Removing vacuum outside chosen faces a distance $L$ apart leaves $S_L=L-\Pi$, so $dS_L/dL=1$. An uncertainty of 0.01 nm in $L$ changes $S_L$ by 0.01 nm, which would be 2.6% of the present $S$. The capacitance of a free slab thus depends on a convention for its faces. Metals remove that convention, but the result then includes their particular interfaces.

## Comparison with a real gate stack

The thicknesses and target permittivities are rough values for a hafnium-based gate stack. Advanced logic uses smaller equivalent thicknesses, below about 1 nm. The interface dipole and the charge widths are model choices, so the built-in voltage and interface term are not predictions for a real interface. The largest capacitance correction estimated here comes from replacing one metal by a silicon channel. At 1 V across the stack, built-in voltage ignored, the charge is 2.33 µC/cm², and a one-subband variational estimate puts the inversion electrons 1.34 nm from the interface on average. Dividing by silicon's permittivity of 11.7 adds 0.115 nm to $S$ and lowers $C$ by about 23%. This treats the centroid as fixed. In the same estimate it varies as density to the power $-1/3$, so the derivative of density times centroid is two thirds as large and the loss is nearer 17%. Changes in subband energy and filling are left out of both figures. So is the depletion charge. At this density and room temperature higher subbands are also occupied, even with the depletion field of a channel doped to $10^{17}$–$10^{18}$ cm$^{-3}$. The figures therefore show only the rough size of the loss.

At 1 V the bulk fields are about 6.7 and 1.4 MV/cm, or 0.67 and 0.35 of rough breakdown fields of 10 and 4 MV/cm. A WKB estimate with rough barriers of 3.1 and 1.5 eV, masses of 0.50 and 0.15 electron masses, and an attempt rate of $10^{13}$ s$^{-1}$ gives a leakage near 0.05 A/cm² for electrons entering through the SiO2-like layer, and less than a tenth of that for the opposite direction. The estimate depends exponentially on the barriers and masses, so it shows only that the stack is not a perfect insulator. A permittivity drift of $2\times10^{-4}$ K$^{-1}$ in the HfO2-like layer, also a rough value, would change $C$ by 0.4% over 60 K. The remaining digits are in the numerical output below.

## Values computed for the example and the checks

```
SiO2-like, HfO2-like thickness: 1.00, 2.50 nm
Plane spacings, SiO2-like and HfO2-like: 0.20, 0.25 nm
Gaussian sheet width: 0.10 nm
Susceptibilities SiO2-like, electronic and ionic: (1.1, 1.8)
Susceptibilities HfO2-like, electronic and ionic: (3.0, 16.0)
Applied D: +/- 0.500 microC/cm2
Metal reference points: -1.60, 5.10 nm
Voltage at +D, zero, -D: 0.269682, 0.055263, -0.159830 V
Largest field-induced ionic shift: 0.6682 pm
Smoothed inverse permittivity, left metal: 0.00019
Smoothed inverse permittivity, left oxide face: 0.10522
Smoothed inverse permittivity, SiO2-like middle: 0.25436
Smoothed inverse permittivity, internal interface: 0.14879
Smoothed inverse permittivity, HfO2-like middle: 0.05327
Smoothed inverse permittivity, right oxide face: 0.01830
Raw inverse permittivity range, HfO2-like middle: -0.02726 to 0.13381
Bulk relative permittivities: 3.8991, 18.7797
Integral S of smoothed profile: 0.380307 nm
S from unsmoothed voltages: 0.380298 nm
S from zero-field Hessian: 0.380245 nm
S with both metal endpoints moved inward 0.20 nm: 0.380264 nm
Capacitance: 2.3282 microF/cm2
Equivalent SiO2 thickness (3.9 S): 1.4832 nm
Bulk series S and interface term: 0.389590, -0.009283 nm
Added S for 1.00 nm HfO2-like oxide: 0.053249 nm
S cut at oxide faces, error: 0.377974 nm, -0.61 %
S from +D alone, error: 0.477563 nm, 25.57 %
S from +D minus zero field: 0.379702 nm
Error ratio on doubling D, opposite fields: 4.000
Error ratio on doubling D, zero-field reference: 1.977
Whole-cell S, energy and potential: 2.250952, 2.250954 nm
Frozen-ion S and capacitance: 1.079813 nm, 0.8200 microF/cm2
Error from opposite 1 mV voltage errors: 0.466 %
Charge density at 1 V: 2.328 microC/cm2
Bulk fields at 1 V: 6.74, 1.40 MV/cm
Fractions of rough breakdown fields 10 and 4 MV/cm: 0.67, 0.35
Rough barriers: 3.1, 1.5 eV; masses: 0.50, 0.15 m_e
WKB transmission at 1 V: 2.03e-09
Rough leakage at attempt rate 1e+13 1/s: 4.74e-02 A/cm2
Si inversion centroid: 1.343 nm; rough C loss: 23.2 %
Rough C drift for 60 K at 2e-04 1/K: 0.42 %
```
